# Inward compound growth on a wire and the halved completion time

Suppose that a compound grows into a metal under diffusion control and without change of volume. If the parabolic law measured on a flat plate is then used to schedule the complete conversion of a thin wire, the wire stays in the furnace too long. For a wire of radius 100 µm and the growth constant used below, the flat-plate law predicts 12500 s, whereas the cylindrical law gives 6250 s. The error comes from geometry: diffusion converges on a shrinking core, and the flat-plate law takes no account of this.

## Setting and assumptions

A long metal wire of radius $R$ is surrounded by a medium that supplies a species B. B diffuses inward through a compound shell $a(t)<r<R$ and reacts with the metal at the core surface $r=a(t)$. End faces are neglected. Initially $a=R$, so there is no shell. The assumptions are as follows.

1. The compound occupies the same volume as the metal it replaces. The outer radius stays at $R$, and the compound does not move.
2. The core dissolves no B.
3. One compound phase forms, with constant isotropic diffusivity $D$.
4. Both interfaces are in local equilibrium. The concentration of B in the compound, in atoms per volume, is $c_i$ at the core and $c_i+\Delta c$ at the outer surface, both constant, with $\Delta c>0$.

Define

$$\varepsilon=\frac{\Delta c}{c_i},\qquad K=D\varepsilon .$$

The quasi-steady approximation replaces the concentration profile at each instant by the steady profile for the current shell. In a planar layer of thickness $X$, diffusion relaxes the profile in a time of order $X^2/D$, while growth takes a time of order $X^2/K$. Their ratio is $\varepsilon$, so the approximation is meant for $\varepsilon\ll1$.

The planar layer used for comparison has the same $D$, $c_i$ and $\Delta c$, and also grows without volume change. Its thickness therefore equals the depth of metal consumed.

## Theorem

Let

$$F(a)=\frac{R^2-a^2}{4}-\frac{a^2}{2}\ln\frac Ra .$$

**(i)** In the quasi-steady approximation the core radius obeys $Kt=F(a)$. The core vanishes at $t_c=R^2/(4K)$.

**(ii)** In the same approximation a planar layer reaches thickness $R$ at $t_p=R^2/(2K)$. Hence $t_c/t_p=1/2$.

**(iii)** If the full time-dependent diffusion equation is kept, the time at which the core has radius $a$ satisfies

$$F(a)\le Kt\le(1+\varepsilon)F(a).$$

The planar time obeys the corresponding bounds with $F$ replaced by $X^2/2$. The true ratio of completion times therefore lies between $1/[2(1+\varepsilon)]$ and $(1+\varepsilon)/2$.

## Lemma 1: the flux reaching the core

*In the quasi-steady approximation the inward flux at the core is*

$$J_a=\frac{D\,\Delta c}{a\ln(R/a)} .$$

**Proof.** Steady diffusion with cylindrical symmetry means

$$\frac1r\frac{d}{dr}\left(r\frac{dc}{dr}\right)=0,$$

so $r\,dc/dr=A$ is constant and $c=A\ln r+B_0$. The condition $c(a)=c_i$ gives $c=c_i+A\ln(r/a)$. The condition $c(R)=c_i+\Delta c$ then gives $A=\Delta c/\ln(R/a)$. The concentration rises outward, so B flows inward, and the magnitude of the flux at $r=a$ is $D\,dc/dr=DA/a$. This is the stated result. ∎

The length $a\ln(R/a)$ plays the part that the thickness plays in a planar layer. Since $\ln y\le y-1$ for $y>0$, setting $y=R/a$ gives

$$a\ln\frac Ra\le R-a .$$

At equal consumed depth the wire therefore has the shorter effective diffusion length, and its front moves faster.

## Proof of parts (i) and (ii)

In a time $dt$ the core radius changes by $da<0$. Per unit length of wire, new compound of volume $2\pi a(-da)$ forms in metal that contained no B. It must be filled to concentration $c_i$ by the arriving flux:

$$2\pi a\,c_i(-da)=2\pi a\,J_a\,dt .$$

Dividing by $2\pi a\,c_i\,dt$ and inserting Lemma 1 gives

$$-\frac{da}{dt}=\frac{K}{a\ln(R/a)},\qquad -a\ln\frac Ra\,\frac{da}{dt}=K .$$

Integrate from time zero, when the radius is $R$, to time $t$, when it is $a$. The minus sign reverses the limits:

$$Kt=\int_a^R s\ln\frac Rs\,ds .$$

Integrate by parts, using $d\ln(R/s)/ds=-1/s$:

$$\int_a^R s\ln\frac Rs\,ds
=\left[\frac{s^2}{2}\ln\frac Rs\right]_a^R+\int_a^R\frac s2\,ds
=-\frac{a^2}{2}\ln\frac Ra+\frac{R^2-a^2}{4}=F(a).$$

As $a\to0$, $a^2\ln(R/a)\to0$, so $F(0)=R^2/4$. This proves (i).

In the planar layer the steady gradient is $\Delta c/X$, and the balance at the front is $c_i\,dX/dt=D\Delta c/X$. Hence $X\,dX/dt=K$ and $X^2=2Kt$. Setting $X=R$ gives $t_p=R^2/(2K)$, and division gives (ii). ∎

## Lemma 2: an identity without the steady profile

*Let $u=c-c_i$ satisfy the full diffusion equation in the shell. Then*

$$Kt=F(a)+\frac1{c_i}\int_a^R r\ln\frac Rr\,u(r,t)\,dr .$$

**Proof.** The conditions are $u(a,t)=0$, $u(R,t)=\Delta c$ and

$$\frac{\partial u}{\partial t}=\frac Dr\frac{\partial}{\partial r}\left(r\frac{\partial u}{\partial r}\right),\qquad D\left.\frac{\partial u}{\partial r}\right|_{a}=-c_i\frac{da}{dt}.$$

The last equation is the same B balance as before. Call the integral $M(t)=\int_a^R r\ln(R/r)\,u\,dr$. When it is differentiated, the moving lower limit contributes nothing because $u(a,t)=0$. Therefore

$$\frac{dM}{dt}=D\int_a^R\ln\frac Rr\,\frac{\partial}{\partial r}\left(r\frac{\partial u}{\partial r}\right)dr
=D\left[\ln\frac Rr\;r\frac{\partial u}{\partial r}\right]_a^R+D\int_a^R\frac{\partial u}{\partial r}\,dr .$$

The bracket vanishes at $R$, where the logarithm is zero. The last integral equals $u(R,t)-u(a,t)=\Delta c$. Thus

$$\frac{dM}{dt}=-D\,a\ln\frac Ra\left.\frac{\partial u}{\partial r}\right|_a+D\Delta c
=c_i\,a\ln\frac Ra\,\frac{da}{dt}+D\Delta c .$$

Integrate over time with $M(0)=0$. From the previous proof, $\int_0^t a\ln(R/a)\,(da/dt')\,dt'=-F(a)$. Hence $M=-c_iF(a)+D\Delta c\,t$. Division by $c_i$ and rearrangement give the identity. ∎

## Proof of part (iii)

By the maximum principle for the diffusion equation, $u$ lies between its boundary values: $0\le u\le\Delta c$. There is no initial shell that could add other values. The weight $r\ln(R/r)$ is non-negative, and its integral from $a$ to $R$ is $F(a)$. The last term in Lemma 2 therefore lies between $0$ and $\varepsilon F(a)$, which proves the bounds for the wire.

For the planar layer let $x$ be the depth below the surface, with $u(0,t)=\Delta c$ and $u(X,t)=0$. The front balance is $-D\,\partial u/\partial x|_X=c_i\,dX/dt$. Then

$$\frac{d}{dt}\int_0^X xu\,dx=D\int_0^X x\frac{\partial^2u}{\partial x^2}dx
=DX\left.\frac{\partial u}{\partial x}\right|_X-D[u]_0^X
=-c_iX\frac{dX}{dt}+D\Delta c .$$

Integration over time gives

$$Kt=\frac{X^2}{2}+\frac1{c_i}\int_0^X xu\,dx .$$

With $0\le u\le\Delta c$, the last term lies between $0$ and $\varepsilon X^2/2$. Dividing the smallest wire time by the largest planar time, and the reverse, gives the bounds on the ratio. ∎

The planar identity also gives the first correction. Inserting the steady profile $u=\Delta c(1-x/X)$ makes the integral $\Delta c\,X^2/6$, so $Kt=(X^2/2)(1+\varepsilon/3)$ to first order in $\varepsilon$.

## Remarks on the course of growth

**Thin layers.** Put $a=R-h$ and $s=R-y$ in the integral for $F$. For $y\ll R$,

$$s\ln\frac Rs=(R-y)\left(\frac yR+\frac{y^2}{2R^2}+\dots\right)=y-\frac{y^2}{2R}+\dots$$

Integration from $0$ to $h$ gives

$$Kt=\frac{h^2}{2}\left(1-\frac{h}{3R}+\dots\right).$$

The planar law is recovered for $h\ll R$, and the first effect of curvature is to shorten the time.

**Slowest front.** The speed $K/[a\ln(R/a)]$ is least where $a\ln(R/a)$ is greatest. Its derivative, $\ln(R/a)-1$, vanishes at $a=R/e$, and its second derivative, $-1/a$, is negative. The least speed is $eK/R$. Inserting $a=R/e$ in $F$ gives

$$\frac{t}{t_c}=1-e^{-2}-2e^{-2}=1-3e^{-2}=0.594 .$$

After this moment the front accelerates, and its speed diverges as $a\to0$. The divergence does not spoil the completion time, because the bounds in (iii) hold all the way to $a=0$.

**Sphere.** For a sphere $r^2\,dc/dr$ is constant, and the effective length becomes $a^2(1/a-1/R)=a-a^2/R$. Its integral over $0<a<R$ is $R^2/2-R^2/3=R^2/6$. The sphere therefore needs one third of the planar time under the same assumptions.

## Worked example: boriding an iron wire

Take an iron wire converted to Fe₂B near 1200 K by boron diffusing inward. Rough typical values are $R=100$ µm, $D=20$ µm²/s and $\varepsilon=0.02$. Then $K=20\times0.02=0.40$ µm²/s, and

$$t_c=\frac{100^2}{4\times0.40}=6250\ \text{s}=1.74\ \text{h},\qquad
t_p=\frac{100^2}{2\times0.40}=12500\ \text{s}=3.47\ \text{h}.$$

At a thickness of 50 µm, $a/R=1/2$ and $F/R^2=0.75/4-(\ln2)/8=0.1009$. The wire time is 2521 s, against 3125 s for the plate, a ratio of 0.807. At 10 µm the ratio is 0.966, close to the thin-layer value $1-10/300=0.967$. At 90 µm it has fallen to 0.583. The advantage of the wire thus builds up gradually; the factor one half belongs to complete conversion.

The front is slowest at a core radius of 36.8 µm, where it moves at 0.0109 µm/s. At half the completion time the core radius is 43.2 µm, so more than half the radius has already been consumed.

A numerical solution of the full moving-boundary problem tests the quasi-steady step. The core was followed down to $a/R=0.0025$. The excess columns give the fractional increase of each time over its quasi-steady value.

| $\varepsilon$ | wire excess | planar excess | time ratio |
|---|---|---|---|
| 0.2 | 0.127 | 0.065 | 0.529 |
| 0.02 | 0.0148 | 0.00665 | 0.504 |
| 0.002 | 0.0016 | 0.0007 | 0.500 |

Each wire excess lies below $\varepsilon$, as the theorem requires, and the ratio approaches one half as $\varepsilon$ decreases. For the example, the quasi-steady wire time is about 1.5% too short. Doubling the number of mesh intervals from 120 to 240 changes this excess by $4\times10^{-7}$.

The wire has the larger correction. As $a\to0$, the steady profile of Lemma 1 tends to $u=\Delta c$ at every fixed $r>0$, which in Lemma 2 would give an excess of $\varepsilon$. The computed value at $\varepsilon=0.02$ is smaller, so the weighted boron excess in the shell has not reached that limit.

## When the factor changes

**Volume change.** Suppose the compound occupies $z$ times the volume of the consumed metal, and that the wire expands freely in its cross-section but not along its length. Conservation of area gives $b^2-a^2=z(R^2-a^2)$ for the outer radius $b$, or $b^2=zR^2-(z-1)a^2$. With $c_i$ still measured per volume of compound, the balance to leading order in $\varepsilon$ is

$$-z\,a\ln\frac ba\,\frac{da}{dt}=K .$$

Set $q=a^2/R^2$, so that $a\,da=(R^2/2)\,dq$ and $\ln(b/a)=\tfrac12\ln(b^2/a^2)$. The completion time obeys

$$Kt_c=\frac{zR^2}{4}\int_0^1\left\{\ln[z-(z-1)q]-\ln q\right\}dq .$$

The second term contributes $+1$. In the first, put $w=z-(z-1)q$:

$$\frac1{z-1}\int_1^z\ln w\,dw=\frac{z\ln z-z+1}{z-1}=\frac{z\ln z}{z-1}-1 .$$

Therefore

$$t_c=\frac{R^2}{4K}\,\frac{z^2\ln z}{z-1}.$$

As $z\to1$, $\ln z/(z-1)\to1$ and the theorem returns. For $z\ne1$ there are two different planar comparisons. A plate that has consumed metal to depth $R$ carries a layer $zR$ thick, if all its expansion goes into thickness, and needs $z^2R^2/(2K)$. The ratio is then $\ln z/[2(z-1)]$. A plate whose compound is $R$ thick needs $R^2/(2K)$, and the ratio is $z^2\ln z/[2(z-1)]$.

**Slow reaction at the core.** Let the reaction consume B at a rate $k\,u_a$ per unit area, where $u_a$ is the excess concentration at the core. The same flux must diffuse through the shell:

$$J_a=k\,u_a=\frac{D(\Delta c-u_a)}{a\ln(R/a)} .$$

Eliminating $u_a$ gives $J_a=D\Delta c/[a\ln(R/a)+\ell]$, with $\ell=D/k$. To leading order in $\varepsilon$, integration over the consumed depth adds $\ell R/K$ to the wire time. The same resistance adds the same amount to the planar time, so

$$\frac{t_c}{t_p}=\frac{R/4+\ell}{R/2+\ell}.$$

This tends to 1 for $\ell\gg R$. The factor one half therefore requires diffusion control.

**The real wire.** Boriding breaks the assumption of unchanged volume, since Fe₂B takes up roughly 1.2 times the volume of the iron consumed. With $z=1.2$, and $K$ held fixed, the wire time is multiplied by 1.31 and becomes about 8200 s. The ratio is 0.46 for equal metal depth and 0.66 for equal compound thickness. An assumed reaction length of 1 µm adds $1\times100/0.40=250$ s to both original times, giving 6500 s and 12750 s and a ratio of 0.510. With a rough activation energy of 1.7 eV for $D$ and $\varepsilon$ held fixed, a furnace 10 K too hot raises $K$ by about 15%; the two diffusion-controlled times shorten by the same factor, and their ratio is unchanged. Free expansion is itself an idealisation: with $z=1.2$ the outer radius grows by a factor $\sqrt{1.2}=1.095$, so the boride formed first must stretch by about 10% around the circumference. A brittle boride may crack instead, and the diffusion model would then no longer apply. The model also leaves out a second boride, FeB, as well as growth stress, crystal anisotropy and boron dissolved in the core. The times are therefore estimates for the stated parameters, not a furnace schedule. The numerical output below lists the values used here.

## Computed results

```
wire radius R = 100 um
diffusivity D = 20 um^2/s
relative concentration difference eps = 0.02
growth constant K = 0.40 um^2/s
planar time to thickness R = 12500 s = 3.47 h
wire core vanishes at = 6250 s = 1.74 h
time ratio wire/planar, quadrature = 0.500000
time ratio sphere/planar, quadrature = 0.333333
thickness (um), wire time (s), planar time (s), ratio
   10     120.7     125.0  0.9658
   25     711.6     781.2  0.9109
   50    2521.4    3125.0  0.8069
   75    4776.3    7031.2  0.6793
   90    5899.7   10125.0  0.5827
core radius at half the wire time = 43.2 um
core radius at least speed, R/e = 36.8 um
least front speed = 0.01087 um/s
fraction of wire time at least speed = 0.5940
full solution, eps=0.002: least speed at a/R = 0.367
full solution, core followed down to a/R = 0.00248
eps, wire time excess, planar time excess, time ratio
  0.200  0.12680  0.06501  0.52897
  0.020  0.01478  0.00665  0.50400
  0.002  0.00159  0.00067  0.50042
mesh 120 to 240, shift of excess at eps=0.02 = 4.0e-07
largest identity error, all eps = 1.0e-05
largest species-balance error, all eps = 2.6e-05
volume ratio z (rough) = 1.2
wire time factor from swelling = 1.313
wire time with swelling = 8204 s
ratio, same metal depth consumed = 0.456
ratio, planar compound thickness R = 0.656
assumed reaction length = 1.0 um
wire time with reaction = 6500 s
planar time with reaction = 12750 s
ratio with reaction = 0.5098
temperature = 1200 K, error = 10 K
activation energy (rough) = 1.7 eV
rate factor from temperature error = 1.146
```
